# Optothermal Raman method for a suspended membrane: response to changed conditions

## Model and conventions

A monolayer of MoS2 covers a circular hole of radius $R$ in a nitride grid. A laser heats the middle of the hole, and the Raman signal from the heated area serves as the thermometer. The premises are these.

- The sheet has thickness $t$ and an isotropic in-plane conductivity $k$ that does not depend on temperature. The temperature is uniform through the thickness, and the state is steady.
- $\theta(r)$ is the temperature rise above ambient at distance $r$ from the centre.
- The absorbed power per area is $\dfrac{Q}{\pi r_0^2}e^{-r^2/r_0^2}$. Thus $Q$ is the total absorbed power, and $r_0$ is the radius at which the profile has fallen to $1/e$.
- The suspended part loses heat through its rim alone. Beyond the rim the sheet lies on a support held at ambient and passes heat to it with a conductance $g$ per area. The supported sheet has the same $k$ and $t$ and is treated as unlimited in extent.
- The Raman peak shifts linearly with temperature, and each point contributes to the signal in proportion to the probe intensity $e^{-r^2/w^2}$. The shift of the signal's centroid then gives the mean rise $\theta_m$ with this weight. When one beam heats and probes, $w=r_0$.
- $R$ is much larger than $r_0$ and $w$, so terms that vanish as $e^{-R^2/r_0^2}$ or $e^{-R^2/w^2}$ are dropped.

## Result

Define the healing length, the scaled hole radius and the Bessel ratio

$$\ell=\sqrt{\frac{kt}{g}},\qquad s=\frac{R}{\ell},\qquad \rho(s)=\frac{K_0(s)}{K_1(s)}. \tag{1}$$

With one beam for heating and probing, the mean rise is

$$\theta_m=B\,S,\qquad B=\frac{Q}{4\pi kt},\qquad S=\ln\frac{R^2}{2r_0^2}+\gamma+C,\qquad C=\frac{2\rho(s)}{s}, \tag{2}$$

where $\gamma$ is Euler's constant. The term $C$ belongs to the contact with the support. It tends to zero for $g\to\infty$, which is the case of a rim clamped at ambient. For a probe of another width, $2r_0^2$ is replaced by $r_0^2+w^2$. The limit $w\to0$ gives the rise at the centre, with $\ln(R^2/r_0^2)$ in place of $\ln(R^2/2r_0^2)$.

The bracket $S$ responds to its parameters as

$$\frac{\partial S}{\partial\ln r_0}=-2,\quad
\frac{\partial S}{\partial\ln R}=2\rho^2,\quad
\frac{\partial S}{\partial\ln g}=-(1-\rho^2),\quad
\frac{\partial S}{\partial\ln(kt)}=1-\rho^2, \tag{3}$$

with $0<\rho<1$. In each derivative the other parameters are held fixed.

## Question

The hole has radius 2000 nm, the beam has $r_0=$ 300 nm, and the sheet absorbs 2 × 10⁻⁶ W. The thickness is taken by convention as half the lattice constant $c$ of bulk 2H-MoS2, whose cell holds two layers. The compiled value $c=$ 12.294 Å (300 K; arXiv:1605.07067) gives $t=$ 0.615 nm. The conductivity $k=$ 50 W/(m K) and the contact conductance $g=$ 2 × 10⁵ W/(m² K) are assumed parameters of the model.

In which direction, and by how much, does the measured rise $\theta_m$ change when one of the following is done to this initial state?

1. The beam radius $r_0$ is doubled at fixed absorbed power.
2. The heating beam stays as it is, but the signal is taken from the centre alone, $w\to0$.
3. The hole radius $R$ is doubled.
4. The contact conductance $g$ is reduced to a quarter.
5. The conductivity $k$ is halved.
6. A second layer is added at fixed incident power. The absorbed power is assumed to double with the thickness, while $k$ and $g$ are assumed to stay the same.

## Prediction by reasoning

The quantity $B$ sets the scale of temperature, and $S$ counts the resistance of the path in units of $1/(4\pi kt)$. For a quick estimate of the contact term, $\rho$ is replaced by its limit 1 for large $s$, which gives $C\approx2\ell/R$.

**1. Wider beam: the rise falls.** Heat is released farther out and has a shorter way to the rim. The whole power still crosses the rim, so the contact term stays the same. The logarithm loses $\ln4$, and the rise changes by $-2B\ln2$, whatever the contact.

**2. Signal from the centre: the reading rises.** The temperature field is unchanged, but the thermometer now sits at its maximum. The logarithm gains $\ln2$, and the reading changes by $+B\ln2$.

**3. Larger hole: the rise grows.** A ring of sheet that used to pass heat to the support now hangs free, so heat has to travel farther before it can leave. With a clamped rim the gain would be $B\ln4$. Part of it is cancelled, because a longer rim offers more contact. The estimate is $+B(2\ln2-\ell/R)$.

**4. Weaker contact: the rise grows.** The same heat must enter the support through a poorer interface. The healing length doubles, so heat spreads over a wider ring and the contact term grows by less than the factor of four in $g$. The estimate is $+2B\ell/R$.

**5. Lower conductivity: the rise grows, but by less than a factor of two.** The scale $B$ doubles. The healing length shrinks by $\sqrt2$, so $S$ becomes smaller. In absolute terms the contact part of the rise then grows by about $\sqrt2$, while the part from the suspended sheet doubles. The estimate is

$$+B\left[\ln\frac{R^2}{2r_0^2}+\gamma+(\sqrt2-1)\frac{2\ell}{R}\right].$$

**6. Second layer: the rise grows through the contact alone.** Twice the power flows through twice the sheet conductance, so $B$ and the logarithm stay the same. The interface, however, must pass twice the power with the same $g$. The healing length grows by $\sqrt2$, which makes up for part of this load. The estimate is $+B(\sqrt2-1)\,2\ell/R$. With a clamped rim there would be no change.

## Prediction by calculation

In the initial state, equations (1) and (2) give

- $\ell=$ 392 nm, $s=$ 5.10 and $\rho=$ 0.914;
- $C=$ 0.358 and $S=$ 4.04;
- $B=$ 5.18 K and $\theta_m=$ 20.9 K.

For each change the new rise follows from (2) with these replacements:

1. $r_0\to2r_0$, with $B$ and $s$ unchanged.
2. $2r_0^2\to r_0^2$ in the logarithm, with $B$ and $s$ unchanged.
3. $R\to2R$ and $s\to2s$, with $B$ unchanged.
4. $s\to s/2$, with $B$ unchanged.
5. $B\to2B$ and $s\to\sqrt2\,s$.
6. $s\to s/\sqrt2$, with $B$ unchanged.

| Change | Estimated change (K) | Calculated change (K) | New rise (K) |
|---|---|---|---|
| 1. beam radius doubled | −7.18 | −7.18 | 13.7 |
| 2. signal from the centre | +3.59 | +3.59 | 24.5 |
| 3. hole radius doubled | +6.16 | +6.29 | 27.2 |
| 4. contact conductance quartered | +2.03 | +1.58 | 22.5 |
| 5. conductivity halved | +19.9 | +19.9 | 40.8 |
| 6. second layer | +0.841 | +0.683 | 21.6 |

All six signs agree with the reasoning. Among the increases, halving the conductivity has the largest effect, followed by the larger hole, the signal from the centre, the weaker contact and the second layer.

In cases 4 and 6 the estimate is larger than the calculated change. Both changes reduce $s$, and in both the new value of $\rho$ is below the old one. In case 6, for example, the change of $C$ is

$$\frac{2\ell}{R}\left(\sqrt2\,\rho_{\rm new}-\rho_{\rm old}\right)<\frac{2\ell}{R}(\sqrt2-1)\rho_{\rm old}<\frac{2\ell}{R}(\sqrt2-1),$$

where $\ell$ is the initial healing length. The same steps with 2 in place of $\sqrt2$ cover case 4.

## Consequence for the measured conductivity

The experiment runs in the opposite direction: $\theta_m$ is read and $k$ is sought. From (2) and (3), at fixed $Q$, $t$ and $g$,

$$\frac{\partial\ln\theta_m}{\partial\ln k}=-1+\frac{1-\rho^2}{S}. \tag{4}$$

If $\ln(R^2/2r_0^2)+\gamma\ge1$, then $S>1>1-\rho^2$, and the right side is negative for every $k$. A reading then belongs to one conductivity. The condition holds for the hole considered here.

Two changes in the evaluation can be predicted in the same way.

**The reading is too high by one percent.** A hotter sheet looks like a poorer conductor, so the inferred $k$ is too low. Since part of the rise comes from the contact and depends less strongly on $k$, the error in $k$ is larger than one percent. To first order, (4) gives 1.04 percent.

**The contact term is left out.** The evaluation blames the sheet for the resistance of the contact, so the inferred $k$ is again too low. With a clamped rim assumed, the reading gives

$$k_{\rm app}=\frac{Q}{4\pi t\,\theta_m}\left[\ln\frac{R^2}{2r_0^2}+\gamma\right]=k\left(1-\frac{C}{S}\right).$$

For the initial state this is 45.6 W/(m K) in place of the assumed 50 W/(m K), a shortfall of 8.88 percent.

## Proof of the result

**Temperature in the suspended sheet.** The power absorbed inside radius $r$ is $Q(1-e^{-r^2/r_0^2})$. In the steady state it crosses the circle of radius $r$ by conduction:

$$-2\pi r\,kt\,\frac{d\theta}{dr}=Q\left(1-e^{-r^2/r_0^2}\right).$$

Integrate from $r$ to $R$ and substitute $u=r'^2/r_0^2$ for the integration variable $r'$, so that $dr'/r'=du/(2u)$. With $x=r^2/r_0^2$ and $X=R^2/r_0^2$,

$$\theta(r)-\theta(R)=B\int_x^X\frac{1-e^{-u}}{u}\,du. \tag{5}$$

The integral from zero is the function

$$\mathrm{Ein}(z)=\int_0^z\frac{1-e^{-u}}{u}\,du=\ln z+\gamma+E_1(z),\qquad E_1(z)=\int_z^\infty\frac{e^{-u}}{u}\,du<\frac{e^{-z}}{z}.$$

At the centre, $x=0$, the difference (5) is therefore $B(\ln X+\gamma)$ once $E_1(X)$ is dropped.

**Mean over the probe.** Put $a=r_0^2/w^2$. The weight becomes $e^{-ax}$, and the area element is proportional to $dx$. The normalised weight is $a e^{-ax}/(1-e^{-aX})$, whose denominator tends to 1. Write $f(x)$ for the integral in (5), with $f(X)=0$ and $f'(x)=-(1-e^{-x})/x$. Integration by parts with $1-e^{-ax}$ as the antiderivative of $ae^{-ax}$ gives

$$\int_0^X a e^{-ax}f(x)\,dx=\int_0^X\frac{(1-e^{-ax})(1-e^{-x})}{x}\,dx.$$

The boundary terms vanish, at $X$ because $f(X)=0$ and at zero because $1-e^{-ax}=0$. The product in the numerator equals

$$(1-e^{-ax})+(1-e^{-x})-(1-e^{-(1+a)x}),$$

so the integral is

$$\mathrm{Ein}(aX)+\mathrm{Ein}(X)-\mathrm{Ein}\big((1+a)X\big)\;\to\;\ln\frac{aX}{1+a}+\gamma=\ln\frac{R^2}{r_0^2+w^2}+\gamma.$$

For $w=r_0$ this is the logarithmic part of (2).

**Contact with the support.** For $r>R$ the heat balance of the sheet is

$$kt\,\frac1r\frac{d}{dr}\left(r\frac{d\theta}{dr}\right)=g\,\theta.$$

The solution that vanishes at large $r$ is $\theta=A K_0(r/\ell)$. Since $K_0'=-K_1$, the flow across the rim requires

$$Q=2\pi R\,kt\,\frac{A}{\ell}K_1(s).$$

Solving for $A$ gives the rise at the rim,

$$\theta(R)=A K_0(s)=\frac{Q}{2\pi kt}\,\frac{\ell}{R}\,\frac{K_0(s)}{K_1(s)}=B\,\frac{2\rho}{s}=B\,C.$$

This value adds to the temperature at every point of the suspended sheet, and thus to the mean. Equation (2) is proved.

## Proof of the response rules

The representation

$$K_\nu(s)=\int_0^\infty e^{-s\cosh u}\cosh(\nu u)\,du$$

shows that $K_1(s)>K_0(s)>0$, because $\cosh u>1$ for $u>0$. Hence $0<\rho<1$. For large $s$ both functions have the same leading form $\sqrt{\pi/(2s)}\,e^{-s}$, so $\rho\to1$.

With $K_0'=-K_1$ and $K_1'=-K_0-K_1/s$, the quotient rule gives

$$\rho'=\rho^2+\frac{\rho}{s}-1.$$

The contact term $C=2\rho/s$ then obeys

$$s\frac{dC}{ds}=2\rho'-\frac{2\rho}{s}=-2(1-\rho^2). \tag{6}$$

The rules (3) follow term by term.

- The beam radius enters through $-2\ln r_0$ and leaves $s$ unchanged, which gives $-2$.
- The hole radius enters through $2\ln R$ and through $s\propto R$. The sum is $2-2(1-\rho^2)=2\rho^2$.
- The contact conductance enters through $s\propto g^{1/2}$, which gives half of (6), $-(1-\rho^2)$.
- The sheet conductance enters $S$ through $s\propto(kt)^{-1/2}$, which gives minus half of (6), $+(1-\rho^2)$.

Each derivative keeps its sign for all $s>0$, so the signs of the finite changes 1, 3, 4 and 6 hold for any size of step in the same direction within the premises. For change 5, $\ln\theta_m=\ln B+\ln S$ with $B\propto1/k$ gives (4). Its right side lies between $-1$ and 0 under the condition stated there, so halving $k$ raises $\theta_m$ by a factor between 1 and 2.